# Why the Valence Maximum of Rocksalt GeTe Lies Away from Gamma: test program

```python
"""Why the valence maximum of rocksalt GeTe is not at Gamma.

Result under test: parity lets Te p mix with Ge p but not Ge s at Gamma
(push down), and with Ge s but not Ge p at L (push up).  The band tops then
follow from two-level formulas.  Their levels and couplings are taken from a
self-consistent plane-wave LDA calculation with GTH pseudopotentials, so they
return its eigenvalues by construction.  The split into levels and pushes
depends on how the orbitals are orthogonalized; only the total is fixed.

Internal units: hartree and bohr.  Printed units: eV and nm.
Wave vectors k are in units of 2 pi / a; a is the cubic lattice constant.
Orbital order: Ge s, Ge px py pz, Te s, Te px py pz.
"""
from collections import Counter
from itertools import permutations, product
from types import SimpleNamespace

import numpy as np
from scipy import constants as const
from scipy.fft import fftn, ifftn
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.special import erf, gamma, spherical_jn
from pyscf.dft import libxc
from pyscf.pbc import gto as pbcgto

EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9

# ---- pseudopotential parameters (the tiny basis here is never used) ----
cell = pbcgto.Cell()
cell.atom = "Ge 0 0 0; Te 3 3 3"
cell.a = np.eye(3) * 6.0
cell.basis = {"Ge": [[0, [0.5, 1.0]]], "Te": [[0, [0.5, 1.0]]]}
cell.pseudo = "gth-pade"
cell.verbose = 0
cell.build(dump_input=False, parse_arg=False)
PP = {el: cell._pseudo[el] for el in ("Ge", "Te")}
CHARGE = {el: sum(PP[el][0]) for el in PP}
assert CHARGE == {"Ge": 4, "Te": 6}

# ---- radial grid and Bessel transforms ----
STEP = 0.05
r = STEP * np.arange(1, 301)
q_table = np.linspace(0.0, 26.0, 521)
BESSEL = [spherical_jn(l, np.outer(q_table, r)) for l in range(3)]


def transform(f, l):
    """Spline of the integral of r^2 f(r) j_l(q r)."""
    return CubicSpline(q_table, BESSEL[l] @ (r * r * f) * STEP)


def xc_potential(density):
    rho = np.ascontiguousarray(np.maximum(density, 1e-12))
    return np.asarray(libxc.eval_xc("lda,vwn", rho)[1][0]).ravel()


def projectors(el):
    """List of (l, radial projectors, coefficient matrix)."""
    found = []
    for l, (width, count, coeff) in enumerate(PP[el][5:]):
        if count == 0:
            continue
        radial = []
        for i in range(1, count + 1):
            x = l + (4 * i - 1) / 2
            radial.append(np.sqrt(2) * r ** (l + 2 * i - 2)
                          * np.exp(-r**2 / (2 * width**2))
                          / (width**x * np.sqrt(gamma(x))))
        found.append((l, radial, np.asarray(coeff).reshape(count, count)))
    return found


def solve_atom(el, occupation):
    """Spherical LDA pseudo-atom: levels, radial orbitals, density."""
    z, width, coeffs = CHARGE[el], PP[el][1], PP[el][3]
    v_ion = -z / r * erf(r / (np.sqrt(2) * width))
    v_ion = v_ion + np.exp(-r**2 / (2 * width**2)) * sum(
        c * (r / width) ** (2 * i) for i, c in enumerate(coeffs))
    fixed = []
    for l in (0, 1):
        h = np.diag(1 / STEP**2 + l * (l + 1) / (2 * r**2) + v_ion)
        off = np.full(len(r) - 1, -0.5 / STEP**2)
        h += np.diag(off, 1) + np.diag(off, -1)
        for lp, radial, coeff in projectors(el):
            if lp == l:
                p = np.array(radial) * r
                h += STEP * p.T @ coeff @ p
        fixed.append(h)
    shell = z * r**2 * np.exp(-1.5 * r)
    shell *= z / (shell.sum() * STEP)
    for _ in range(60):
        w = shell * STEP
        inside = np.cumsum(w) - w / 2
        t = w / r
        outside = np.cumsum(t[::-1])[::-1] - t / 2
        v = inside / r + outside + xc_potential(shell / (4 * np.pi * r**2))
        levels, waves = [], []
        for l in (0, 1):
            e, u = eigh(fixed[l] + np.diag(v), subset_by_index=[0, 0])
            levels.append(e[0])
            waves.append(u[:, 0] / np.sqrt(STEP))
        new = sum(n * u**2 for n, u in zip(occupation, waves))
        change = np.abs(new - shell).sum() * STEP
        shell = 0.5 * shell + 0.5 * new
        if change < 1e-6:
            break
    assert change < 1e-3
    return levels, [u / r for u in waves], shell / (4 * np.pi * r**2)


ATOM = {"Ge": solve_atom("Ge", (2, 2)), "Te": solve_atom("Te", (2, 4))}
ORBITAL = {el: [transform(ATOM[el][1][l], l) for l in (0, 1)] for el in PP}
DENSITY = {el: transform(4 * np.pi * ATOM[el][2], 0) for el in PP}
PROJ = {el: [(l, [transform(f, l) for f in radial], coeff)
             for l, radial, coeff in projectors(el)] for el in PP}

# ---- FFT grid and the 48 cubic operations acting on it ----
N = 27
freq = np.rint(np.fft.fftfreq(N, 1 / N)).astype(int)
NVEC = np.array(np.meshgrid(freq, freq, freq, indexing="ij")).reshape(3, -1).T


def flat_index(n):
    n = n % N
    return (n[..., 0] * N + n[..., 1]) * N + n[..., 2]


FCC = 0.5 * (np.ones((3, 3)) - np.eye(3))
maps = []
for order in permutations(range(3)):
    for signs in product((1, -1), repeat=3):
        rot = np.diag(signs) @ np.eye(3)[list(order)]
        m_int = np.rint(FCC @ rot.T @ np.linalg.inv(FCC)).astype(int)
        maps.append(flat_index(NVEC @ m_int))
SYMMETRY = np.array(maps)


def special_points(m):
    """Shifted cubic mesh reduced by symmetry: list of (k, weight)."""
    count = Counter()
    for t in product(range(1, 2 * m, 2), repeat=3):
        count[min(tuple(sorted(t)), tuple(sorted(2 * m - j for j in t)))] += 1
    return [(np.array(t) / (2 * m), c / m**3) for t, c in count.items()]


def crystal(a, cutoff, m):
    """Self-consistent LDA crystal; returns a Hamiltonian builder."""
    volume = a**3 / 4
    G = NVEC @ (2 * np.pi * np.linalg.inv(a * FCC).T)
    G2 = np.sum(G**2, axis=1)
    G2[0] = 1.0
    length = np.sqrt(np.sum(G**2, axis=1))
    phase = {"Ge": np.ones(len(G)), "Te": np.cos(G @ np.full(3, a / 2))}
    v_ion = np.zeros(len(G))
    rho_G = np.zeros(len(G))
    for el in PP:
        width, coeffs = PP[el][1], PP[el][3]
        x2 = G2 * width**2
        poly = [1, 3 - x2, 15 - 10 * x2 + x2**2,
                105 - 105 * x2 + 21 * x2**2 - x2**3]
        local = -4 * np.pi * CHARGE[el] / G2 + (2 * np.pi) ** 1.5 * width**3 \
            * sum(c * p for c, p in zip(coeffs, poly))
        v_ion += phase[el] * local * np.exp(-x2 / 2) / volume
        rho_G += phase[el] * DENSITY[el](length) / volume
    v_ion[0] = 0.0   # sets the arbitrary zero of energy

    def setup(k):
        q = 2 * np.pi / a * np.asarray(k, float) + G
        chosen = np.where(np.sum(q**2, axis=1) / 2 < cutoff)[0]
        q = q[chosen]
        size = np.linalg.norm(q, axis=1)
        unit = q / np.maximum(size, 1e-12)[:, None]
        c = unit @ unit.T
        legendre = [1.0, c, 1.5 * c * c - 0.5]
        h = np.diag(size**2 / 2)
        for el in PP:
            for l, splines, coeff in PROJ[el]:
                p = np.array([s(size) for s in splines]) * phase[el][chosen]
                h += 4 * np.pi * (2 * l + 1) / volume * legendre[l] \
                    * (p.T @ coeff @ p)
        n = NVEC[chosen]
        columns = []
        for el in PP:
            s, p = (f(size) * phase[el][chosen] for f in ORBITAL[el])
            columns += [s] + [p * unit[:, i] for i in range(3)]
        orbitals = np.array(columns).T
        orbitals = orbitals / np.linalg.norm(orbitals, axis=0)
        return chosen, h, flat_index(n[:, None] - n[None]), orbitals

    def potential(rho):
        g = fftn(rho.reshape(N, N, N)).ravel() / N**3
        hartree = 4 * np.pi * g / G2
        hartree[0] = 0.0
        xc = fftn(xc_potential(rho).reshape(N, N, N)).ravel() / N**3
        return v_ion + np.real(hartree + xc)

    points = [(w, setup(k)) for k, w in special_points(m)]
    rho = np.real(ifftn(rho_G.reshape(N, N, N))).ravel() * N**3
    rho *= 10 / (rho.mean() * volume)
    inputs, errors = [], []
    for _ in range(30):
        v = potential(rho)
        new = np.zeros(N**3)
        for w, (chosen, h, index, _orb) in points:
            c = eigh(h + v[index], subset_by_index=[0, 4])[1]
            grid = np.zeros((5, N**3), complex)
            grid[:, chosen] = c.T
            psi = ifftn(grid.reshape(5, N, N, N), axes=(1, 2, 3)) * N**3
            new += 2 * w / volume * np.sum(np.abs(psi) ** 2, axis=0).ravel()
        new = new[SYMMETRY].mean(axis=0)
        inputs.append(rho)
        errors.append(new - rho)
        residual = np.abs(errors[-1]).mean() * volume
        if residual < 2e-5:
            break
        F = np.array(errors[-6:])
        B = F @ F.T
        mix = np.linalg.lstsq(B / B[-1, -1], np.ones(len(F)), rcond=1e-12)[0]
        mix /= mix.sum()
        rho = mix @ (np.array(inputs[-6:]) + 0.6 * F)
    assert residual < 2e-5, "density not converged"
    v = potential(rho)

    def hamiltonian(k):
        _, h, index, orbitals = setup(k)
        return h + v[index], orbitals

    return SimpleNamespace(hamiltonian=hamiltonian)


def bands(h, count=6):
    return eigh(h, eigvals_only=True, subset_by_index=[0, count - 1])


def orbital_hamiltonian(h, orbitals):
    """Six lowest bands, and an 8x8 matrix in orthogonalized atomic orbitals.

    Its space holds the five valence states and the three strongest
    remaining combinations of atomic orbitals."""
    e, c = eigh(h, subset_by_index=[0, 5])
    occ = c[:, :5]
    left, s, _ = np.linalg.svd(orbitals - occ @ (occ.T @ orbitals),
                               full_matrices=False)
    space = np.hstack([occ, left[:, :3]])
    u, _, vh = np.linalg.svd(space.T @ orbitals)
    rotation = u @ vh
    return e, rotation.T @ (space.T @ h @ space) @ rotation, s


GAMMA, L = np.zeros(3), np.full(3, 0.5)


def top_difference(system):
    return EV * (bands(system.hamiltonian(L)[0])[4]
                 - bands(system.hamiltonian(GAMMA)[0])[4])


# ---- main calculation ----
a_nm, cutoff, low_cutoff = 0.60, 12.0, 8.0
a0 = a_nm / BOHR_NM
gete = crystal(a0, cutoff, 2)
hG, orbG = gete.hamiltonian(GAMMA)
hL, orbL = gete.hamiltonian(L)
eG, mG, sG = orbital_hamiltonian(hG, orbG)
eL, mL, sL = orbital_hamiltonian(hL, orbL)
difference = EV * (eL[4] - eG[4])
assert difference > 0
assert np.ptp(eG[2:5]) * EV < 1e-3           # threefold Te p level at Gamma
assert min(sG[2] / sG[3], sL[2] / sL[3]) > 1.2
assert ATOM["Ge"][0][0] < ATOM["Te"][0][1]   # Ge s below Te p

# Parity: which couplings vanish, and which do not
assert np.abs(mG[0, 5:8]).max() * EV < 1e-4
assert np.abs(mL[1:4, 5:8]).max() * EV < 1e-4
axis = np.ones(3) / np.sqrt(3)
sp_L = abs(mL[0, 5:8] @ axis)
pp_G = abs(mG[1, 5])
assert sp_L * EV > 0.1 and pp_G * EV > 0.1

# Two-level formulas: they return the plane-wave eigenvalues by construction
Es, Ep_L = mL[0, 0], axis @ mL[5:8, 5:8] @ axis
Ec, Ep_G = mG[1, 1], mG[5, 5]
root_L = np.hypot((Ep_L - Es) / 2, sp_L)
formula_L = (Es + Ep_L) / 2 + root_L
formula_G = (Ec + Ep_G) / 2 - np.hypot((Ec - Ep_G) / 2, pp_G)
error_L, error_G = EV * (formula_L - eL[4]), EV * (formula_G - eG[4])
assert abs(error_L) < 1e-3 and abs(error_G) < 1e-3
push_up, push_down = EV * (formula_L - Ep_L), EV * (Ep_G - formula_G)
bare = EV * (Ep_L - Ep_G)
assert abs(bare + push_up + push_down - difference) < 2e-3
s_weight = 0.5 * (1 - (Ep_L - Es) / (2 * root_L))

# Causal test: raise one kind of Ge level by 0.5 eV in the full Hamiltonian
lift = 0.5
shift = {}
for name, h, orb, e in (("G", hG, orbG, eG), ("L", hL, orbL, eL)):
    for kind, cols in (("s", [0]), ("p", [1, 2, 3])):
        extra = lift / EV * orb[:, cols] @ orb[:, cols].T
        shift[name + kind] = EV * (bands(h + extra)[4] - e[4])
assert abs(shift["Gs"]) < 1e-4 and shift["Ls"] > 0.01
assert abs(shift["Lp"]) < 1e-4 and shift["Gp"] > 0.01

# Scan of the irreducible zone, with and without Ge s - Te p coupling
scan, scan_off, sp_size = {}, {}, {}
for x in range(5):
    for y in range(x + 1):
        for z in range(y + 1):
            if x + y + z > 6:
                continue
            key = (x / 4, y / 4, z / 4)
            e, mat, _ = orbital_hamiltonian(*gete.hamiltonian(key))
            scan[key] = EV * (e[4] - eL[4])
            sp_size[key] = np.linalg.norm(mat[0, 5:8])
            mat[0, 5:8] = mat[5:8, 0] = 0.0
            scan_off[key] = EV * (np.linalg.eigvalsh(mat)[4] - eL[4])
best, best_off = max(scan, key=scan.get), max(scan_off, key=scan_off.get)
assert best != (0, 0, 0)
ratio = sp_size[(0.5, 0.5, 0.0)] / sp_L
assert sp_size[(1.0, 0.0, 0.0)] * EV < 1e-4
assert abs(ratio / np.sqrt(2 / 3) - 1) < 0.2  # farther neighbours neglected

# Shape of the band close to L
dk = 0.03
along = L - dk * axis
across = L + dk * np.array([1, -1, 0]) / np.sqrt(2)
drop = [EV * (eL[4] - bands(gete.hamiltonian(k)[0])[4])
        for k in (along, across)]

# ---- convergence and lattice expansion ----
coarse = top_difference(crystal(a0, low_cutoff, 2))
finer_mesh = top_difference(crystal(a0, low_cutoff, 3))
a_big = 0.61
expanded = top_difference(crystal(a_big / BOHR_NM, low_cutoff, 2))
assert abs(difference - coarse) < 0.1 and abs(finer_mesh - coarse) < 0.1

# ---- spin-orbit estimate: full Te p weight, rough atomic splitting ----
so_split = 0.9
lam = 2 * so_split / 3
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j * eps[i], pauli[i] / 2) for i in range(3))
rise_G = np.linalg.eigvalsh(lam * LS)[-1]
levels_L = EV * (np.array([eL[2], eL[3], eL[4]]) - eL[4])
rise_L = np.linalg.eigvalsh(np.kron(np.diag(levels_L), np.eye(2))
                            + lam * LS)[-1]
with_so = difference + rise_L - rise_G
assert with_so > 0


def name_k(k):
    return "(%.2f, %.2f, %.2f)" % tuple(k)


print("Lattice constant (rough input): %.3f nm" % a_nm)
print("Plane-wave cutoff: %.1f eV" % (cutoff * EV))
for el, shells in (("Ge", ("4s", "4p")), ("Te", ("5s", "5p"))):
    for label, energy in zip(shells, ATOM[el][0]):
        print("Free pseudo-atom %s %s level: %.2f eV" % (el, label, energy * EV))
print("Energies below are relative to the valence top at L")
print("Five valence levels at Gamma (eV):", np.round(EV * (eG[:5] - eL[4]), 3))
print("Five valence levels at L (eV):", np.round(EV * (eL[:5] - eL[4]), 3))
print("Top at L minus top at Gamma: %.3f eV" % difference)
print("LDA gap at L: %.3f eV" % (EV * (eL[5] - eL[4])))
print("L: Ge s level: %.3f eV" % (EV * (Es - eL[4])))
print("L: Te p(111) level: %.3f eV" % (EV * (Ep_L - eL[4])))
print("L: Ge s - Te p coupling: %.3f eV" % (EV * sp_L))
print("L: nearest-neighbour V = coupling/(2 sqrt 3): %.3f eV"
      % (EV * sp_L / (2 * np.sqrt(3))))
print("L: symmetrically orthogonalized Ge s weight in valence top: %.3f" % s_weight)
print("Gamma: Ge p level: %.3f eV" % (EV * (Ec - eL[4])))
print("Gamma: Te p level: %.3f eV" % (EV * (Ep_G - eL[4])))
print("Gamma: Ge p - Te p coupling: %.3f eV" % (EV * pp_G))
print("Formula minus plane waves (zero by construction), L: %.1e eV" % error_L)
print("Formula minus plane waves (zero by construction), Gamma: %.1e eV" % error_G)
print("Balance (symmetric orthogonalization): bare Te p, L minus Gamma: %.3f eV" % bare)
print("Balance (symmetric orthogonalization): push up by Ge s at L: %.3f eV" % push_up)
print("Balance (symmetric orthogonalization): push down by Ge p at Gamma: %.3f eV" % push_down)
print("Ge levels raised in causal test by: %.2f eV" % lift)
print("Ge s raised: top moves at Gamma %.4f, at L %.4f eV"
      % (shift["Gs"], shift["Ls"]))
print("Ge p raised: top moves at Gamma %.4f, at L %.4f eV"
      % (shift["Gp"], shift["Lp"]))
print("s-p coupling at (0.5,0.5,0) / at L: %.3f (model %.3f)"
      % (ratio, np.sqrt(2 / 3)))
print("Points scanned: %d; highest: %s" % (len(scan), name_k(best)))
for k in sorted(scan, key=scan.get, reverse=True)[:4]:
    print("  top at %s: %.3f eV" % (name_k(k), scan[k]))
print("  top at X (1,0,0): %.3f eV" % scan[(1.0, 0.0, 0.0)])
print("s-p coupling off (symmetric orthogonalization); highest: %s, %.3f eV"
      % (name_k(best_off), scan_off[best_off]))
print("s-p coupling off (symmetric orthogonalization); top at L: %.3f eV" % scan_off[(0.5, 0.5, 0.5)])
print("s-p coupling off (symmetric orthogonalization); top at Gamma: %.3f eV" % scan_off[(0.0, 0.0, 0.0)])
print("Step from L: %.2f (2 pi/a); drop along 111 %.4f, across %.4f eV"
      % (dk, drop[0], drop[1]))
print("Shift of L-Gamma, cutoff %.1f to %.1f eV: %.4f eV"
      % (low_cutoff * EV, cutoff * EV, difference - coarse))
print("Shift of L-Gamma, 2 to %d special k points: %.4f eV"
      % (len(special_points(3)), finer_mesh - coarse))
print("Shift of L-Gamma, a = %.2f to %.2f nm: %.4f eV"
      % (a_nm, a_big, expanded - coarse))
print("Te 5p spin-orbit splitting (rough input): %.2f eV" % so_split)
print("Spin-orbit rise: Gamma %.3f, L %.3f eV" % (rise_G, rise_L))
print("L minus Gamma with spin-orbit estimate: %.3f eV" % with_so)
temperature = 700.0
print("Thermal energy at %.0f K: %.3f eV"
      % (temperature, const.k * temperature / const.e))
if min(drop) > 0:
    mass = [(2 * np.pi / a0 * dk) ** 2 / (2 * d / EV) for d in drop]
    m_dos = (mass[0] * mass[1] ** 2) ** (1 / 3)
    holes = 5e20
    per_valley = holes * (BOHR_NM * 1e-7) ** 3 / 4
    fermi = EV * (3 * np.pi**2 * per_valley) ** (2 / 3) / (2 * m_dos)
    print("Finite-step hole masses at L: along %.3f, across %.3f m_e" % tuple(mass))
    print("Hole density (rough input): %.1e cm^-3" % holes)
    print("Nominal hole filling below L top (too deep: parabola extrapolated far outside its range): %.3f eV" % fermi)
print("OK")
```

Output:

```
Lattice constant (rough input): 0.600 nm
Plane-wave cutoff: 326.5 eV
Free pseudo-atom Ge 4s level: -11.94 eV
Free pseudo-atom Ge 4p level: -4.04 eV
Free pseudo-atom Te 5s level: -15.34 eV
Free pseudo-atom Te 5p level: -6.11 eV
Energies below are relative to the valence top at L
Five valence levels at Gamma (eV): [-13.038  -4.882  -1.625  -1.625  -1.625]
Five valence levels at L (eV): [-11.342  -8.94   -1.262  -1.262   0.   ]
Top at L minus top at Gamma: 1.625 eV
LDA gap at L: 0.444 eV
L: Ge s level: -5.684 eV
L: Te p(111) level: -3.256 eV
L: Ge s - Te p coupling: 4.302 eV
L: nearest-neighbour V = coupling/(2 sqrt 3): 1.242 eV
L: symmetrically orthogonalized Ge s weight in valence top: 0.364
Gamma: Ge p level: 2.172 eV
Gamma: Te p level: 0.138 eV
Gamma: Ge p - Te p coupling: 2.587 eV
Formula minus plane waves (zero by construction), L: 4.9e-14 eV
Formula minus plane waves (zero by construction), Gamma: -2.4e-13 eV
Balance (symmetric orthogonalization): bare Te p, L minus Gamma: -3.394 eV
Balance (symmetric orthogonalization): push up by Ge s at L: 3.256 eV
Balance (symmetric orthogonalization): push down by Ge p at Gamma: 1.763 eV
Ge levels raised in causal test by: 0.50 eV
Ge s raised: top moves at Gamma -0.0000, at L 0.0385 eV
Ge p raised: top moves at Gamma 0.2387, at L 0.0000 eV
s-p coupling at (0.5,0.5,0) / at L: 0.884 (model 0.816)
Points scanned: 20; highest: (0.50, 0.50, 0.50)
  top at (0.50, 0.50, 0.50): 0.000 eV
  top at (1.00, 0.50, 0.00): -0.418 eV
  top at (0.25, 0.00, 0.00): -0.516 eV
  top at (0.25, 0.25, 0.00): -0.534 eV
  top at X (1,0,0): -3.476 eV
s-p coupling off (symmetric orthogonalization); highest: (0.25, 0.00, 0.00), -1.199 eV
s-p coupling off (symmetric orthogonalization); top at L: -1.262 eV
s-p coupling off (symmetric orthogonalization); top at Gamma: -1.625 eV
Step from L: 0.03 (2 pi/a); drop along 111 0.0099, across 0.1105 eV
Shift of L-Gamma, cutoff 217.7 to 326.5 eV: -0.0352 eV
Shift of L-Gamma, 2 to 6 special k points: -0.0337 eV
Shift of L-Gamma, a = 0.60 to 0.61 nm: -0.2016 eV
Te 5p spin-orbit splitting (rough input): 0.90 eV
Spin-orbit rise: Gamma 0.300, L 0.108 eV
L minus Gamma with spin-orbit estimate: 1.433 eV
Thermal energy at 700 K: 0.060 eV
Finite-step hole masses at L: along 0.379, across 0.034 m_e
Hole density (rough input): 5.0e+20 cm^-3
Nominal hole filling below L top (too deep: parabola extrapolated far outside its range): 1.200 eV
OK
```
